# A voltage probe on a resonant level: height, width and area: verification in Python

```python
"""
Voltage probe on one resonant level with energy-independent widths.
Result under test, with gamma = GL + GR, G = gamma + GP, g = GL*GR/gamma:
    T_eff(E) = g*G / ((E - e0)^2 + G^2/4)
    peak = 4*g/G, full width at half maximum = G, area = 2*pi*g for any GP.
GL, GR, GP: widths (meV) due to left lead, right lead and probe; e0: level.
The transmissions used as reference come from wave matching on three
semi-infinite tight-binding chains, whose band is made very wide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

GL, GR, GP = 0.5, 1.5, 4.0
gamma = GL + GR
g = GL * GR / gamma
WIDE = 1.0e5      # chain hopping in meV, far above every width
NARROW = 10.0     # chain hopping in meV, comparable with the widths


def chain_transmissions(energy, widths, hop):
    """Probabilities |s_ij|^2 from chain j to chain i, level at zero energy."""
    k = np.arccos(-energy / (2 * hop))
    contact = np.sqrt(np.array(widths) * hop / 2)
    matrix = np.zeros((4, 4), complex)
    source = np.zeros((4, 3), complex)
    for i in range(3):
        # matching at the chain end: hop*psi_i(0) = contact_i * level amplitude
        matrix[i, i] = hop
        matrix[i, 3] = -contact[i]
        source[i, i] = -hop
    # Schroedinger equation on the level
    matrix[3, :3] = contact * np.exp(1j * k)
    matrix[3, 3] = energy
    source[3, :] = -contact * np.exp(-1j * k)
    return np.abs(np.linalg.solve(matrix, source)[:3])**2


def probe_eliminated(energy, probe_width, hop=WIDE):
    """Effective and direct transmission, probe current set to zero."""
    t = chain_transmissions(energy, (GL, GR, probe_width), hop)
    total = t[2, 0] + t[2, 1]
    f_probe = t[2, 0] / total if total > 0 else 0.0
    return t[0, 1] + t[0, 2] * (1 - f_probe), t[0, 1]


def areas(probe_width, hop=WIDE, nodes=200):
    """Band integrals of effective and direct transmission."""
    half = (gamma + probe_width) / 2
    x, w = np.polynomial.legendre.leggauss(nodes)
    limit = np.arctan(2 * hop / half)
    angle = x * limit
    values = np.array([probe_eliminated(half * np.tan(a), probe_width, hop)
                       for a in angle])
    return (w * limit * half / np.cos(angle)**2) @ values


# Individual transmissions and current conservation
widths = np.array([GL, GR, GP])
for energy in (-7.0, -1.0, 0.0, 2.5, 12.0):
    t = chain_transmissions(energy, widths, WIDE)
    assert np.allclose(t.sum(axis=0), 1, atol=1e-9)
    for i in range(3):
        for j in range(3):
            if i != j:
                formula = widths[i] * widths[j] / (energy**2 + widths.sum()**2 / 4)
                assert abs(t[i, j] / formula - 1) < 2e-4  # finite bandwidth
    formula = g * widths.sum() / (energy**2 + widths.sum()**2 / 4)
    assert abs(probe_eliminated(energy, GP)[0] / formula - 1) < 2e-4

print(f"GL, GR, GP = {GL}, {GR}, {GP} meV; g = {g:.4f} meV")
print("Measured on the wide-band chains:")
print("GP(meV)  peak    FWHM(meV)  area(meV)  direct area(meV)")
for p in (0.0, 1.0, 4.0, 20.0):
    G = gamma + p
    best = minimize_scalar(lambda e: -probe_eliminated(e, p)[0],
                           bounds=(-G, G), method="bounded",
                           options={"xatol": 1e-7})
    peak = -best.fun
    edge = lambda e: probe_eliminated(e, p)[0] - peak / 2
    fwhm = brentq(edge, 0, 5 * G) - brentq(edge, -5 * G, 0)
    area, direct = areas(p)
    assert abs(peak / (4 * g / G) - 1) < 2e-4
    assert abs(fwhm / G - 1) < 5e-4
    assert abs(area / (2 * np.pi * g) - 1) < 3e-4
    assert abs(direct / (2 * np.pi * g * gamma / G) - 1) < 3e-4
    print(f"{p:5.1f}   {peak:.4f}  {fwhm:8.3f}  {area:9.4f}  {direct:9.4f}")
print(f"Formula 2*pi*g = {2*np.pi*g:.4f} meV")

crossing = brentq(lambda e: probe_eliminated(e, GP)[0]
                  - probe_eliminated(e, 0.0)[0], 0.01, 20)
assert abs(crossing / (np.sqrt(gamma * (gamma + GP)) / 2) - 1) < 1e-3
assert probe_eliminated(2 * crossing, GP)[0] > probe_eliminated(2 * crossing, 0)[0]
print(f"Curves GP=0 and GP={GP} cross at |E-e0| = {crossing:.4f} meV")

narrow_0, narrow_p = areas(0.0, NARROW)[0], areas(GP, NARROW)[0]
assert narrow_p < 0.98 * narrow_0   # invariance must fail for a narrow band
print(f"Narrow band, hopping {NARROW} meV (full width {4*NARROW} meV):")
print(f"  area GP=0: {narrow_0:.4f} meV; GP={GP}: {narrow_p:.4f} meV")

# True voltage probe against energy-resolved probe at finite bias
E = np.linspace(-120, 120, 48001)
level, mu_left, mu_right, kt_leads, kt_probe = 3.0, 12.0, -8.0, 1.0, 2.0
f_left = expit((mu_left - E) / kt_leads)
f_right = expit((mu_right - E) / kt_leads)
green_sq = 1 / ((E - level)**2 + (gamma + GP)**2 / 4)


def probe_spectrum(mu):
    f = expit((mu - E) / kt_probe)
    return GP * green_sq * (GL * (f - f_left) + GR * (f - f_right))


mu_probe = brentq(lambda m: trapezoid(probe_spectrum(m), E), -60, 60, xtol=1e-12)
f_probe = expit((mu_probe - E) / kt_probe)
nA = const.e**2 / const.h * 1e-3 * 1e9   # e/h times one meV, in nA
current_voltage = nA * trapezoid(GL * green_sq * (
    GR * (f_left - f_right) + GP * (f_left - f_probe)), E)
current_resolved = nA * trapezoid(
    g * (gamma + GP) * green_sq * (f_left - f_right), E)
current_coherent = nA * trapezoid(
    GL * GR / ((E - level)**2 + gamma**2 / 4) * (f_left - f_right), E)
spectral = np.max(np.abs(probe_spectrum(mu_probe)))
assert abs(current_voltage / current_resolved - 1) < 1e-8
assert spectral > 0.01
print(f"Finite bias: level {level}, muL {mu_left}, muR {mu_right} meV")
print(f"  kT leads {kt_leads}, kT probe {kt_probe} meV; muP = {mu_probe:.4f} meV")
print(f"  current per spin, voltage probe:   {current_voltage:.4f} nA")
print(f"  current per spin, dephasing probe: {current_resolved:.4f} nA")
print(f"  current per spin, no probe:        {current_coherent:.4f} nA")
print(f"  largest spectral probe current: {spectral:.4f} (units e/h)")

# Diode example: rough GaAs regime, energies from the emitter band edge
meV = 1e-3 * const.e
mass = 0.067 * const.m_e
e_res, mu_emitter, temperature = 25.0, 50.0, 77.0


def sheet_density(energy, mu, temp):
    """Emitter electrons per area and spin at one longitudinal energy."""
    kt = const.k * temp / meV
    return (mass / (2 * np.pi * const.hbar**2) * kt * meV
            * np.logaddexp(0, (mu - energy) / kt))


def current_density(p, temp=temperature, res=e_res, root=False, points=40001):
    """A/m^2; root=True lets emitter coupling grow as sqrt(energy)."""
    energy = np.linspace(0, 1000, points)
    left = GL * np.sqrt(energy / e_res) if root else GL * np.ones(points)
    total = left + GR + p
    trans = left * GR / (left + GR) * total / ((energy - res)**2 + total**2 / 4)
    return (2 * const.e / const.h * meV
            * trapezoid(trans * sheet_density(energy, mu_emitter, temp), energy))


def occupied(x):
    k = 1e8 * x
    energy = e_res + const.hbar**2 * k**2 / (2 * mass) / meV
    return 1e8 * k / (2 * np.pi) * expit(
        (mu_emitter - energy) * meV / (const.k * temperature))


direct_density = quad(occupied, 0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]
supply = sheet_density(e_res, mu_emitter, temperature)
assert abs(direct_density / supply - 1) < 1e-6

unit = 1e-7   # A/m^2 to kA/cm^2
J0, JP = current_density(0.0), current_density(GP)
J_ideal = 2 * const.e / const.h * 2 * np.pi * g * meV * supply
assert abs(JP / J0 - 1) < 0.10      # small beside the threefold peak reduction
assert abs(J0 / J_ideal - 1) < 0.10
fine = current_density(GP, points=80001)
assert abs(fine / JP - 1) < 1e-4
tau = const.hbar / (GP * meV)
print(f"Diode: level {e_res} meV, mu {mu_emitter} meV, T {temperature} K")
print(f"  mass {mass/const.m_e:.3f} m_e; hbar/GP = {tau*1e12:.4f} ps")
print(f"  mobility for that time: {const.e*tau/mass*1e4:.0f} cm2/Vs")
print(f"  supply density per spin at level: {supply*1e-4:.3e} cm^-2")
print(f"  J narrow-resonance estimate: {J_ideal*unit:.3f} kA/cm2")
print(f"  J without probe: {J0*unit:.3f} kA/cm2")
print(f"  J with probe: {JP*unit:.3f} kA/cm2; change {100*(JP/J0-1):.2f} %")
print(f"  halved energy step shifts J by {100*(fine/JP-1):.1e} %")

# Sizes of neglected effects; lengths, bias, gap and breakdown are rough inputs
R0, RP = current_density(0.0, root=True), current_density(GP, root=True)
H0, HP = current_density(0.0, temp=300.0), current_density(GP, temp=300.0)
print("Neglected effects:")
print(f"  sqrt(E) coupling: J {R0*unit:.3f} -> {RP*unit:.3f} kA/cm2,"
      f" {100*(RP/R0-1):.2f} %")
print(f"  300 K, same mu: J {H0*unit:.3f} -> {HP*unit:.3f} kA/cm2,"
      f" {100*(HP/H0-1):.2f} %")
bias, d_emitter, d_collector, permittivity = 200.0, 5.0, 20.0, 12.9
back = (sheet_density(e_res, mu_emitter - bias, 300.0)
        / sheet_density(e_res, mu_emitter, 300.0))
print(f"  collector/emitter supply, 300 K, {bias:.0f} mV: {back:.2e}")
n_well = JP * const.hbar / (const.e * GR * meV)
capacitance = permittivity * const.epsilon_0 * 1e9 * (1/d_emitter + 1/d_collector)
shift = const.e * n_well / capacitance * 1e3
J_shifted = current_density(GP, res=e_res + shift)
print(f"  well to emitter {d_emitter} nm, to collector {d_collector} nm,"
      f" eps_r {permittivity}")
print(f"  well charge {n_well*1e-4:.3e} cm^-2; level shift {shift:.2f} meV")
print(f"  J after first-order level shift: {J_shifted*unit:.3f} kA/cm2")
spacing = 200.0
tail = ((gamma + GP) / 2)**2 / (spacing**2 + ((gamma + GP) / 2)**2)
print(f"  second level {spacing:.0f} meV higher: tail/peak = {tail:.2e}")
gap = 1400.0
print(f"  nonparabolic mass change at mu, 2*mu/gap: {200*mu_emitter/gap:.1f} %"
      f" (gap {gap/1000:.1f} eV)")
field = bias * 1e-3 / ((d_emitter + d_collector) * 1e-7) * 1e-6
breakdown = 0.4
print(f"  mean field {field:.3f} MV/cm; rough breakdown {breakdown} MV/cm")
print("PASS")
```

Output:

```
GL, GR, GP = 0.5, 1.5, 4.0 meV; g = 0.3750 meV
Measured on the wide-band chains:
GP(meV)  peak    FWHM(meV)  area(meV)  direct area(meV)
  0.0   0.7500     2.000     2.3562     2.3562
  1.0   0.5000     3.000     2.3562     1.5708
  4.0   0.2500     6.000     2.3562     0.7854
 20.0   0.0682    22.001     2.3562     0.2142
Formula 2*pi*g = 2.3562 meV
Curves GP=0 and GP=4.0 cross at |E-e0| = 1.7321 meV
Narrow band, hopping 10.0 meV (full width 40.0 meV):
  area GP=0: 2.3237 meV; GP=4.0: 2.2570 meV
Finite bias: level 3.0, muL 12.0, muR -8.0 meV
  kT leads 1.0, kT probe 2.0 meV; muP = -0.5348 meV
  current per spin, voltage probe:   73.6226 nA
  current per spin, dephasing probe: 73.6226 nA
  current per spin, no probe:        85.1814 nA
  largest spectral probe current: 0.1258 (units e/h)
Diode: level 25.0 meV, mu 50.0 meV, T 77.0 K
  mass 0.067 m_e; hbar/GP = 0.1646 ps
  mobility for that time: 4320 cm2/Vs
  supply density per spin at level: 3.520e+11 cm^-2
  J narrow-resonance estimate: 64.256 kA/cm2
  J without probe: 62.740 kA/cm2
  J with probe: 59.702 kA/cm2; change -4.84 %
  halved energy step shifts J by 7.4e-07 %
Neglected effects:
  sqrt(E) coupling: J 61.749 -> 57.294 kA/cm2, -7.21 %
  300 K, same mu: J 83.394 -> 79.850 kA/cm2, -4.25 %
  collector/emitter supply, 300 K, 200 mV: 8.90e-04
  well to emitter 5.0 nm, to collector 20.0 nm, eps_r 12.9
  well charge 1.635e+11 cm^-2; level shift 9.17 meV
  J after first-order level shift: 40.611 kA/cm2
  second level 200 meV higher: tail/peak = 2.25e-04
  nonparabolic mass change at mu, 2*mu/gap: 7.1 % (gap 1.4 eV)
  mean field 0.080 MV/cm; rough breakdown 0.4 MV/cm
PASS
```
